**Fermi-level shift at q = 0 with ultrasoft pseudopotentials: a one-dimensional model metal**

For a lattice-periodic displacement at fixed electron number, dE_F = [∫n_F dV + Σ δ_n⟨ψ_n|dV_NL⁰ + ∫V dK − ε_n dS|ψ_n⟩]/D and dn = dn|_EF + dE_F n_F. Here K(x) = |x⟩⟨x| + ΣQ_ij(x)|β_i⟩⟨β_j|, S = ∫K, δ_n = ∂f_n/∂E_F, D = Σδ_n, n_F = Σδ_n K_nn is the augmented local density of states, and dV is the self-consistent change of the local potential with zero electrostatic cell average. The program solves a two-atom plane-wave model metal self-consistently and asserts that the linear-response dE_F, dn and dε_n agree to 10⁻⁶ atomic units with finite differences of separate self-consistent runs, and that n_F, D, dn|_EF and the screened dN/dE_F agree with their finite-difference definitions. It also asserts invariance under a shift of the energy zero, the drift that appears when the dS term is dropped, the translation sum rule, a zero shift at an inversion centre, agreement for Methfessel–Paxton smearing, and, in supercells, a quadratic change of E_F and a macroscopic potential whose component in phase with the displacement, per unit amplitude, tends to −dE_F as q → 0. The output gives dE_F = −0.0381251 Ha/bohr (−1.960 eV/Å) by all routes, with 32% of D in the augmentation part. Dropping the dS term gives −0.0445 or −0.0231 Ha/bohr depending on the energy zero, and this in-phase component extrapolates to 0.03811 Ha/bohr.

## Numerical check

```python
# Fermi-level shift at q=0 with ultrasoft pseudopotentials (Hartree atomic units).
# H psi = eps S psi, K(x) = |x><x| + sum Q_ij(x)|b_i><b_j|, S = int K, H = T + VNL0 + int V K,
# n = sum f_n K_nn, delta_n = df_n/dEF, D = sum delta_n, nF(x) = sum delta_n K_nn(x).
# Result under test, d = derivative with respect to the position of one atom in every cell:
#   dEF = [ int nF dV + sum delta_n <dVNL0 + int V dK - eps_n dS> ] / D ,  dn = dn|EF + dEF nF
# It is compared with finite differences of self-consistent runs of a 1D plane-wave model metal.
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.optimize import brentq
from scipy.special import expit, erf
from scipy.constants import physical_constants as pc
fft, ifft, es = np.fft.fft, np.fft.ifft, np.einsum

a, AREA, NK, NPW, NG1, G1, G2, TAU_B, NEL = 6.0, 30.0, 32, 6, 48, 0.3, 0.1, 2.4, 3.0
SPEC = {'A': dict(Z=2.0, rc=0.8, r=1.0, s=0.6, D0=(-0.5, -0.2), q=(0.6, 0.3), c12=0.2),
        'B': dict(Z=1.0, rc=0.8, r=1.2, s=0.7, D0=(-0.3, -0.1), q=(0.4, 0.2), c12=0.1)}

def occ(x, kind):
    if kind == 'fd':
        return expit(x)
    return 0.5*(1 + erf(x)) + x*np.exp(-x*x)/(2*np.sqrt(np.pi))

def docc(x, kind):
    if kind == 'fd':
        return expit(x)*expit(-x)
    return (1.5 - x*x)*np.exp(-x*x)/np.sqrt(np.pi)

class Cell:
    def __init__(c, pos, M=1, nel=NEL, kind='fd', sigma=0.02, shift=0.0):
        c.kind, c.sigma, c.shift, c.nel = kind, sigma, shift, nel*M
        c.L, c.Ng, c.nat = a*M, NG1*M, len(pos)
        c.dx = c.L/c.Ng
        G = c.G = 2*np.pi*np.fft.fftfreq(c.Ng, d=c.dx)
        c.coul = np.zeros(c.Ng)
        c.coul[1:] = 4*np.pi/(AREA*G[1:]**2)
        sp = [SPEC['AB'[i % 2]] for i in range(c.nat)]
        c.QG = np.zeros((c.nat, 2, 2, c.Ng), complex)
        c.vG = np.zeros((c.nat, c.Ng), complex)
        for i, (t, s) in enumerate(zip(pos, sp)):
            ph = np.exp(-1j*G*t)/c.L
            g = np.exp(-(G*s['s'])**2/2)*ph
            c.QG[i, 0, 0] = s['q'][0]*g
            c.QG[i, 1, 1] = s['q'][1]*(1 - (G*s['s'])**2)*g
            c.QG[i, 0, 1] = c.QG[i, 1, 0] = -1j*s['c12']*G*s['s']*g
            c.vG[i] = -s['Z']*c.coul*np.exp(-(G*s['rc'])**2/2)*ph
        c.Q = ifft(c.QG, axis=-1).real*c.Ng
        c.vloc = ifft(c.vG.sum(0)).real*c.Ng
        c.D0 = np.array([np.diag(s['D0']) for s in sp])
        c.q = np.array([np.diag(s['q']) for s in sp])
        nk = NK//M//2                       # time reversal halves the shifted mesh
        c.w, c.k = 2.0/nk, []
        for j in range(nk):
            m = np.arange(-NPW*M - 1, NPW*M + 2)
            p = (j + 0.5)*2*np.pi/(a*NK) + 2*np.pi*m/c.L
            keep = abs(p) < NPW*2*np.pi/a
            m, p = m[keep], p[keep]
            B = np.zeros((len(p), 2*c.nat), complex)
            for i, (t, s) in enumerate(zip(pos, sp)):
                r = s['r']
                B[:, 2*i] = (4*np.pi*r*r)**0.25*np.exp(-(p*r)**2/2 - 1j*p*t)/np.sqrt(c.L)
                B[:, 2*i + 1] = -1j*np.sqrt(2)*p*r*B[:, 2*i]
            S = np.eye(len(p)) + B @ block_diag(*c.q) @ B.conj().T
            c.k.append((m, p, B, S))

    def solve(c, V):
        VG = fft(V)/c.Ng
        Dm = block_diag(*(c.D0 + es('aijx,x->aij', c.Q, V)*c.dx))
        out = []
        for m, p, B, S in c.k:
            H = np.diag(p*p/2) + VG[(m[:, None] - m[None, :]) % c.Ng] + B @ Dm @ B.conj().T
            e, C = eigh(H, S)
            U = np.zeros((c.Ng, len(e)), complex)
            U[m % c.Ng] = C
            u = ifft(U, axis=0)*c.Ng/np.sqrt(c.L)
            out.append((e, C, (B.conj().T @ C).reshape(c.nat, 2, -1), u))
        return out

    def count(c, st, mu):
        return c.w*sum(occ((mu - s[0])/c.sigma, c.kind).sum() for s in st)

    def dens(c, st, mu, fun=occ):
        smooth, rho = np.zeros(c.Ng), np.zeros((c.nat, 2, 2))
        for e, C, b, u in st:
            wt = c.w*fun((mu - e)/c.sigma, c.kind)
            smooth += abs(u)**2 @ wt
            rho += es('ain,ajn->aij', b.conj()*wt, b).real
        return smooth, es('aijx,aij->x', c.Q, rho)

    def scf(c, n0=None, tol=1e-11):
        n = np.ones(c.Ng) if n0 is None else n0.copy()
        n *= c.nel/(n.sum()*c.dx)
        P = 0.7*c.G**2/(c.G**2 + 0.45)
        P[0] = 0.7
        ns, Rs = [], []
        for it in range(200):
            ves = c.vloc + ifft(c.coul*fft(n)).real
            V = ves - G1*n + G2*n*n + c.shift
            st = c.solve(V)
            alle = np.concatenate([s[0] for s in st])
            mu = brentq(lambda x: c.count(st, x) - c.nel, alle.min() - 1, alle.max() + 1, xtol=1e-14)
            R = sum(c.dens(st, mu)) - n
            if abs(R).max() < tol:
                return dict(n=n, V=V, ves=ves, mu=mu, st=st, eig=alle)
            ns, Rs = (ns + [n])[-9:], (Rs + [R])[-9:]
            if len(ns) > 1:
                dN, dR = np.diff(ns, axis=0).T, np.diff(Rs, axis=0).T
                nr = np.linalg.norm(dR, axis=0)
                gam = np.linalg.lstsq(dR/nr, R, rcond=1e-10)[0]/nr
                n, R = n - dN @ gam, R - dR @ gam
            n = n + ifft(P*fft(R)).real
        raise AssertionError('SCF not converged')

def divdiff(g, dg, e):
    de = e[:, None] - e[None, :]
    near = abs(de) < 1e-8
    return np.where(near, (dg[:, None] + dg[None, :])/2, (g[:, None] - g[None, :])/np.where(near, 1, de))

def dfpt(c, r, at):
    V, mu, dx, w, Ng = r['V'], r['mu'], c.dx, c.w, c.Ng
    dQ = ifft(-1j*c.G*c.QG[at], axis=-1).real*Ng
    dvloc = ifft(-1j*c.G*c.vG[at]).real*Ng
    chi, src = np.zeros((Ng, Ng)), np.zeros(Ng)
    D = tNL = tVK = tS = avS = fdS = fdK = 0.0
    keep = []
    for (m, p, B, S), (e, C, b, u) in zip(c.k, r['st']):
        f, dl = occ((mu - e)/c.sigma, c.kind), docc((mu - e)/c.sigma, c.kind)/c.sigma
        db = (-1j*p[:, None]*B[:, 2*at:2*at + 2]).conj().T @ C
        Pm = es('im,jn->ijmn', b[at].conj(), b[at])
        dP = es('im,jn->ijmn', db.conj(), b[at]) + es('im,jn->ijmn', b[at].conj(), db)
        K = es('xm,xn->xmn', u.conj(), u) + es('aijx,aim,ajn->xmn', c.Q, b.conj(), b, optimize=True)
        dK = es('ijx,ijmn->xmn', dQ, Pm) + es('ijx,ijmn->xmn', c.Q[at], dP)
        dS, dNL = es('ij,ijmn->mn', c.q[at], dP), es('ij,ijmn->mn', c.D0[at], dP)
        dVK = es('x,xmn->mn', V, dK)*dx
        assert abs(K.sum(0)*dx - np.eye(len(e))).max() < 1e-10
        assert abs(dK.sum(0)*dx - dS).max() < 1e-10
        F, Gd = divdiff(f, -dl, e), divdiff(e*f, f - e*dl, e)
        A = K.reshape(Ng, -1)
        chi += w*((A.conj()*F.ravel()) @ A.T).real
        src += w*(es('mn,xnm->x', F*(dNL + dVK) - Gd*dS, K) + es('n,xnn->x', f, dK)).real
        dg = lambda X: np.diag(X).real
        D += w*dl.sum(); tNL += w*dl @ dg(dNL); tVK += w*dl @ dg(dVK)
        tS -= w*(dl*e) @ dg(dS); avS += w*dl @ dg(dS)
        fdS += w*f @ dg(dS); fdK += w*dx*es('n,xnn->', f, dK).real
        keep.append((dg(dNL + dVK), e*dg(dS), es('xnn->xn', K).real, dS))
    nFs, nFa = [x/c.sigma for x in c.dens(r['st'], mu, docc)]
    nF, I = nFs + nFa, np.eye(Ng)
    W = ifft(c.coul[:, None]*fft(I, axis=0), axis=0).real + np.diag(-G1 + 2*G2*r['n'])
    chic = chi + np.outer(nF, nF)/D
    dn = np.linalg.solve(I - chic @ W*dx, src + chic @ dvloc*dx + nF*(tNL + tVK + tS)/D)
    dV = dvloc + W @ dn
    terms = np.array([nFs @ dV*dx, nFa @ dV*dx, tNL, tVK, tS])/D
    dn0 = np.linalg.solve(I - chi @ W*dx, src + chi @ dvloc*dx)
    nFscr = np.linalg.solve(I - chi @ W*dx, nF)
    deps = np.concatenate([h - s + dV @ Kd*dx for h, s, Kd, _ in keep])
    return dict(dEF=terms.sum(), terms=terms, D=D, nFs=nFs, nFa=nFa, nF=nF, dn=dn, dV=dV,
                dnfix=src + chi @ dV*dx, chi=chi, chic=chic, q0=dn0.sum()*dx, Dscr=nFscr.sum()*dx,
                deps=deps, edS=np.concatenate([k[1] for k in keep]), dS0=keep[0][3],
                avS=avS/D, fdS=fdS, fdK=fdK)

def d4(fun, h):
    return (8*(fun(h) - fun(-h)) - (fun(2*h) - fun(-2*h)))/(12*h)

h, tol = 2e-3, 1e-6
c0 = Cell([0.0, TAU_B]); r0 = c0.scf(); p = dfpt(c0, r0, 1)
mu, dx, Ng = r0['mu'], c0.dx, c0.Ng
# overlap derivative, density of states and augmented LDOS from their definitions
C0 = r0['st'][0][1]
assert abs(C0.conj().T @ d4(lambda t: Cell([0.0, TAU_B + t]).k[0][3], h) @ C0 - p['dS0']).max() < 1e-8
D_fd = d4(lambda t: c0.count(r0['st'], mu + t), 2e-4)
assert p['D'] > 1 and abs(D_fd - p['D']) < tol and abs(p['nF'].sum()*dx - D_fd) < tol
assert abs(d4(lambda t: sum(c0.dens(r0['st'], mu + t)), 2e-4) - p['nF']).max() < tol
assert abs(p['nFa'].sum()*dx) > 1e-2
# response to a constant potential at fixed EF and at fixed N
nconst = d4(lambda t: sum(c0.dens(c0.solve(r0['V'] + t), mu)), 2e-4)
assert abs(p['chi'].sum(1)*dx - nconst).max() < tol and abs(nconst + p['nF']).max() < tol
assert abs(p['chic'].sum(1)*dx).max() < 1e-9
# fixed-EF density response by diagonalisation with the atom moved
def frozen(t):
    c = Cell([0.0, TAU_B + t])
    return sum(c.dens(c.solve(r0['V'] + t*p['dV']), mu))
dnfix_fd = d4(frozen, h)
assert abs(dnfix_fd - p['dnfix']).max() < tol
dEF_charge = -dnfix_fd.sum()*dx/D_fd
assert abs(dEF_charge - p['dEF']) < tol
assert abs(p['fdS'] - p['fdK']) < 1e-10 and abs(p['fdS']) > 1e-4
# full self-consistent finite differences at fixed N
def pack(t, **kw):
    r = Cell([0.0, TAU_B + t], **kw).scf(r0['n'])
    return np.concatenate([[r['mu']], r['n'], r['eig']])
fd = d4(pack, h)
dEF_fd, dn_fd, de_fd = fd[0], fd[1:1 + Ng], fd[1 + Ng:]
assert abs(dEF_fd - p['dEF']) < tol and abs(dEF_fd) > 1e-4
assert abs(dn_fd - p['dn']).max() < tol and abs(de_fd - p['deps']).max() < tol
assert abs(dn_fd - dnfix_fd - dEF_fd*p['nF']).max() < tol
assert abs(de_fd - (p['deps'] + p['edS'])).max() > 1e-3
assert abs(p['terms'][1]) > 1e-5 and abs(p['terms'][4]) > 1e-5
# screened closed form and the self-consistent dN/dEF
dmu_dN = d4(lambda t: Cell([0.0, TAU_B], nel=NEL + t).scf(r0['n'])['mu'], h)
assert abs(dmu_dN - 1/p['Dscr']) < tol
dEF_closed, dEF_naive = -p['q0']/p['Dscr'], -p['q0']/p['D']
assert abs(dEF_closed - dEF_fd) < tol and abs(dEF_naive - dEF_fd) > 1e-5
# energy zero moved by a constant
cs = 0.5
c1 = Cell([0.0, TAU_B], shift=cs); p1 = dfpt(c1, c1.scf(r0['n']), 1)
noS0, noS1 = p['terms'][:4].sum(), p1['terms'][:4].sum()
assert abs(p1['dEF'] - dEF_fd) < tol
assert abs(noS1 - noS0 - cs*p['avS']) < 1e-8 and abs(noS1 - noS0) > 1e-5
# rigid translation and inversion centre
pA = dfpt(c0, r0, 0)
assert abs(pA['dEF'] + p['dEF']) < 1e-8
ci = Cell([0.0, a/2]); pi_ = dfpt(ci, ci.scf(), 1)
assert abs(pi_['dEF']) < 1e-8
# first-order Methfessel-Paxton smearing
cm = Cell([0.0, TAU_B], kind='mp', sigma=0.05); pm = dfpt(cm, cm.scf(r0['n']), 1)
mp_fd = d4(lambda t: pack(t, kind='mp', sigma=0.05)[0], h)
assert abs(mp_fd - pm['dEF']) < tol
# supercells: atom B displaced by u cos(q X_B), q = 2 pi/(M a)
def supercell(M, u):
    pos = []
    for j in range(M):
        xb = j*a + TAU_B
        pos += [j*a, xb + u*np.cos(2*np.pi*xb/(M*a))]
    c = Cell(pos, M=M); r = c.scf(np.tile(r0['n'], M), tol=1e-10)
    return r['mu'] - mu, 2*(fft(r['ves'])[1]/c.Ng).real
u = 5e-3
assert abs(supercell(8, 0.0)[0]) < 1e-9
e8, v8 = supercell(8, u); e8b = supercell(8, 2*u)[0]; v16 = supercell(16, u)[1]
v8, v16 = v8/u, v16/u
v0 = (4*v16 - v8)/3
assert abs(e8b/e8 - 4) < 0.2
assert abs(v0 + dEF_fd) < 0.02*abs(dEF_fd) and abs(v16 + dEF_fd) < abs(v8 + dEF_fd)/2.5

eV, ang = pc['Hartree energy in eV'][0], pc['Bohr radius'][0]*1e10
E = r0['eig'].reshape(len(c0.k), -1)
print(f"a = {a} bohr, area = {AREA} bohr^2, tau_B = {TAU_B} bohr, N = {NEL}")
print(f"k-points = {NK}, plane waves per k = {E.shape[1]}, grid = {Ng}, sigma(FD) = {c0.sigma} Ha")
print(f"model local term -g1 n + g2 n^2: g1 = {G1} Ha bohr, g2 = {G2} Ha bohr^2")
for k_, s in SPEC.items():
    print(f"{k_}: Z={s['Z']} rc={s['rc']} r={s['r']} s={s['s']} bohr, D0={s['D0']} Ha, q={s['q']}, c12={s['c12']}")
print(f"band 2 on the mesh: {E[:, 1].min():.5f} to {E[:, 1].max():.5f} Ha")
print(f"EF = {mu:.6f} Ha = {mu*eV:.4f} eV")
print(f"D = {p['D']:.6f} /Ha per cell; finite difference {D_fd:.6f} /Ha")
print(f"int nF smooth = {p['nFs'].sum()*dx:.6f} /Ha, augmented = {p['nFa'].sum()*dx:.6f} /Ha")
print(f"augmented share of D = {100*p['nFa'].sum()*dx/p['D']:.2f} %")
for nm, t in zip(['smooth nF dV', 'augmented nF dV', 'dVNL0', 'V dK', '-eps dS'], p['terms']):
    print(f"term {nm} = {t:.7f} Ha/bohr")
print(f"dEF formula = {p['dEF']:.7f} Ha/bohr = {p['dEF']*eV/ang:.5f} eV/angstrom")
print(f"dEF SCF finite difference (h = {h} bohr) = {dEF_fd:.7f} Ha/bohr")
print(f"int dn at fixed EF (full dV) = {dnfix_fd.sum()*dx:.7f} /bohr; -that/D = {dEF_charge:.7f} Ha/bohr")
print(f"sum f dS_nn = {p['fdS']:.7f} /bohr; int sum f dK_nn = {p['fdK']:.7f} /bohr")
print(f"max |dn| = {abs(dn_fd).max():.5f}, max error = {abs(dn_fd - p['dn']).max():.1e} /bohr^2")
print(f"max |dEF nF| = {abs(dEF_fd*p['nF']).max():.5f} /bohr^2")
print(f"max error of deps = {abs(de_fd - p['deps']).max():.1e}; max |eps dS_nn| = {abs(p['edS']).max():.5f} Ha/bohr")
print(f"int dn0 = {p['q0']:.7f} /bohr; int screened nF = {p['Dscr']:.6f} /Ha; SCF dN/dEF = {1/dmu_dN:.6f} /Ha")
print(f"closed form = {dEF_closed:.7f}; dividing by D instead = {dEF_naive:.7f} Ha/bohr")
print(f"without augmented nF term = {p['dEF'] - p['terms'][1]:.7f} Ha/bohr")
print(f"Fermi-surface average of dS = {p['avS']:.7f} /bohr")
print(f"without dS: {noS0:.7f}; with zero moved by {cs} Ha: {noS1:.7f} Ha/bohr")
print(f"full formula with zero moved = {p1['dEF']:.7f} Ha/bohr")
print(f"dEF moving A = {pA['dEF']:.7f}; sum A+B = {pA['dEF'] + p['dEF']:.1e} Ha/bohr")
print(f"dEF with B at a/2 = {pi_['dEF']:.1e} Ha/bohr")
print(f"MP sigma = {cm.sigma} Ha: D = {pm['D']:.6f} /Ha, dEF = {pm['dEF']:.7f}, fin. diff. {mp_fd:.7f} Ha/bohr")
print(f"q(8) = {2*np.pi/(8*a):.5f}, q(16) = {2*np.pi/(16*a):.5f} /bohr, u = {u} bohr")
print(f"8 cells: EF change {e8:.4e} Ha at u, {e8b:.4e} Ha at 2u, ratio {e8b/e8:.3f}")
print(f"in-phase macroscopic potential/u: 8 cells {v8:.6f}, 16 cells {v16:.6f}, q->0 {v0:.6f} Ha/bohr")
print("all tests passed")
```

It prints:

```
a = 6.0 bohr, area = 30.0 bohr^2, tau_B = 2.4 bohr, N = 3.0
k-points = 32, plane waves per k = 12, grid = 48, sigma(FD) = 0.02 Ha
model local term -g1 n + g2 n^2: g1 = 0.3 Ha bohr, g2 = 0.1 Ha bohr^2
A: Z=2.0 rc=0.8 r=1.0 s=0.6 bohr, D0=(-0.5, -0.2) Ha, q=(0.6, 0.3), c12=0.2
B: Z=1.0 rc=0.8 r=1.2 s=0.7 bohr, D0=(-0.3, -0.1) Ha, q=(0.4, 0.2), c12=0.1
band 2 on the mesh: -0.23989 to 0.06371 Ha
EF = -0.139142 Ha = -3.7862 eV
D = 5.927916 /Ha per cell; finite difference 5.927916 /Ha
int nF smooth = 4.023813 /Ha, augmented = 1.904103 /Ha
augmented share of D = 32.12 %
term smooth nF dV = -0.0106355 Ha/bohr
term augmented nF dV = 0.0007883 Ha/bohr
term dVNL0 = -0.0370233 Ha/bohr
term V dK = 0.0023329 Ha/bohr
term -eps dS = 0.0064125 Ha/bohr
dEF formula = -0.0381251 Ha/bohr = -1.96047 eV/angstrom
dEF SCF finite difference (h = 0.002 bohr) = -0.0381251 Ha/bohr
int dn at fixed EF (full dV) = 0.2260022 /bohr; -that/D = -0.0381251 Ha/bohr
sum f dS_nn = -0.0511425 /bohr; int sum f dK_nn = -0.0511425 /bohr
max |dn| = 0.23170, max error = 5.5e-09 /bohr^2
max |dEF nF| = 0.05502 /bohr^2
max error of deps = 1.1e-10; max |eps dS_nn| = 0.07019 Ha/bohr
int dn0 = 0.2826396 /bohr; int screened nF = 7.413484 /Ha; SCF dN/dEF = 7.413484 /Ha
closed form = -0.0381251; dividing by D instead = -0.0476794 Ha/bohr
without augmented nF term = -0.0389134 Ha/bohr
Fermi-surface average of dS = 0.0429546 /bohr
without dS: -0.0445375; with zero moved by 0.5 Ha: -0.0230602 Ha/bohr
full formula with zero moved = -0.0381251 Ha/bohr
dEF moving A = 0.0381251; sum A+B = -1.5e-14 Ha/bohr
dEF with B at a/2 = -2.2e-17 Ha/bohr
MP sigma = 0.05 Ha: D = 5.692620 /Ha, dEF = -0.0365109, fin. diff. -0.0365109 Ha/bohr
q(8) = 0.13090, q(16) = 0.06545 /bohr, u = 0.005 bohr
8 cells: EF change 2.8912e-07 Ha at u, 1.1565e-06 Ha at 2u, ratio 4.000
in-phase macroscopic potential/u: 8 cells 0.036553, 16 cells 0.037722, q->0 0.038111 Ha/bohr
all tests passed
```
